# White-Bird and analytic GGA potentials: consistency with the grid energy: a numerical check

```python
# White-Bird GGA potential (Hartree atomic units, spin-unpolarized PBE).
# Grid of N^3 points in a cell of volume vol, weight w = vol/N^3, D = FFT derivative,
# g = D n, sigma = |g|^2, f(n,sigma) = xc energy per volume, E_N = w sum_i f_i, <a,b> = w sum a b.
# Under test: v_WB = f_n - D.(2 f_s g) is exactly (1/w) dE_N/dn_i and costs 8 FFTs, whereas
# v_A = f_n - 2 f_s lap n - 2 f_ns sigma - 4 f_ss g.H.g (H = Hessian of n, 10 FFTs) and
# v_B (last term -2 f_ss g.D sigma, 9 FFTs) are not; v_A has an asymmetric Jacobian J = dv/dn
# (its work around a closed loop equals the integral of <q,Jp> - <p,Jq> over the enclosed disc),
# its SCF solution has dE/dd - HellmannFeynman = <v_WB - v_A, dn/dd> and an energy excess of about
# (1/2)<v_WB - v_A, n_A - n_WB>.  Model: 2 electrons, two Gaussian unit charges, cubic cell.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf.dft import libxc

HA_EV = pc['Hartree energy in eV'][0]
BOHR_A = pc['Bohr radius'][0] * 1e10
count = [0]

def fwd(a):
    count[0] += 1
    return np.fft.fftn(a)

def inv(a):
    count[0] += 1
    return np.fft.ifftn(a).real

class Grid:
    def __init__(self, cell, N):
        self.N = N
        self.vol = abs(np.linalg.det(cell))
        self.w = self.vol / N**3
        m = np.rint(np.fft.fftfreq(N, 1.0 / N))
        if N % 2 == 0:
            m[N // 2] = 0.0
        M = np.array(np.meshgrid(m, m, m, indexing='ij'))
        self.G = np.einsum('kxyz,ka->axyz', M, 2 * np.pi * np.linalg.inv(cell).T)
        self.G2 = (self.G**2).sum(0)
    def dot(self, a, b):
        return self.w * float(np.sum(a * b))
    def grad(self, aG):
        return np.array([inv(1j * self.G[k] * aG) for k in range(3)])

def xc(n, g, deriv):
    rho = np.vstack([n.ravel(), g.reshape(3, -1)])
    exc, vxc, fxc = libxc.eval_xc('PBE,PBE', rho, spin=0, deriv=deriv)[:3]
    out = [n.ravel() * exc, vxc[0], vxc[1]] + ([fxc[1], fxc[2]] if deriv > 1 else [])
    return [np.asarray(o).reshape(n.shape) for o in out]

def e_xc(gr, n):
    return gr.w * xc(n, gr.grad(fwd(n)), 1)[0].sum()

def v_wb(gr, n):
    g = gr.grad(fwd(n))
    _, fn, fs = xc(n, g, 1)
    return fn - inv(sum(1j * gr.G[k] * fwd(2 * fs * g[k]) for k in range(3)))

def v_a(gr, n):
    nG = fwd(n)
    g = gr.grad(nG)
    _, fn, fs, fns, fss = xc(n, g, 2)
    lap, gHg = 0.0, 0.0
    for i in range(3):
        for j in range(i, 3):
            Hij = inv(-gr.G[i] * gr.G[j] * nG)
            gHg = gHg + (1 if i == j else 2) * g[i] * g[j] * Hij
            if i == j:
                lap = lap + Hij
    return fn - 2 * fs * lap - 2 * fns * (g**2).sum(0) - 4 * fss * gHg

def v_b(gr, n):
    nG = fwd(n)
    g = gr.grad(nG)
    _, fn, fs, fns, fss = xc(n, g, 2)
    sigma = (g**2).sum(0)
    gs = gr.grad(fwd(sigma))
    return fn - 2 * fs * inv(-gr.G2 * nG) - 2 * fns * sigma - 2 * fss * (g * gs).sum(0)

def d5(fun, h):
    return (fun(-2 * h) - 8 * fun(-h) + 8 * fun(h) - fun(2 * h)) / (12 * h)

def rms(a):
    return float(np.sqrt(np.mean(a**2)))

# one-dimensional derivative matrix: FFT against closed form; role of the Nyquist term
L = 6.0
for N in (7, 8):
    m = np.rint(np.fft.fftfreq(N, 1.0 / N))
    build = lambda mm: np.fft.ifft((2j * np.pi / L * mm)[:, None] * np.fft.fft(np.eye(N), axis=0), axis=0)
    if N % 2 == 0:
        im = abs(build(m).imag).max()
        print(f"max |Im D|, N=8, L=6 bohr, Nyquist kept = {im:.6f} 1/bohr")
        assert im > 0.1
        m[N // 2] = 0
    D = build(m)
    trig = np.sin if N % 2 else np.tan
    closed = np.array([[0.0 if j == k else np.pi / L * (-1.0)**(j - k) / trig(np.pi * (j - k) / N)
                        for k in range(N)] for j in range(N)])
    assert abs(D - closed).max() < 1e-12 and abs(D + D.T).max() < 1e-12

# symbolic check of the expanded divergence on a polynomial f and n
x, y, z, ns, ss = sp.symbols('x y z n s')
fsym = ns**2 * ss + ns * ss**2 + ss**3
dens = x * y + z**2 + x**3
gv = sp.Matrix([dens.diff(c) for c in (x, y, z)])
Hs = sp.hessian(dens, (x, y, z))
sig = gv.dot(gv)
at = lambda e: e.subs({ns: dens, ss: sig})
div = sum((2 * at(fsym.diff(ss)) * gv[k]).diff(c) for k, c in enumerate((x, y, z)))
expanded = (2 * at(fsym.diff(ss)) * Hs.trace() + 2 * at(fsym.diff(ns, ss)) * sig
            + 4 * at(fsym.diff(ss, 2)) * gv.dot(Hs * gv))
assert sp.expand(div - expanded) == 0

# rough random data in a triclinic cell: potentials against finite differences of E_N
rng = np.random.default_rng(1)
tri = np.array([[5.0, 0, 0], [1.0, 5.5, 0], [0.5, 1.0, 6.0]])
for N in (7, 8):
    gr = Grid(tri, N)
    n = 0.02 * (0.5 + rng.random((N, N, N)))
    pots, counts = [], []
    for pot in (v_wb, v_a, v_b):
        count[0] = 0
        pots.append(pot(gr, n))
        counts.append(count[0])
    err = np.zeros(3)
    for p in rng.integers(0, N, size=(8, 3)):
        u = np.zeros_like(n)
        u[tuple(p)] = 1.0
        fd = d5(lambda t: e_xc(gr, n + t * u), 3e-5) / gr.w
        err = np.maximum(err, [abs(v[tuple(p)] - fd) for v in pots])
    print(f"random n, N={N}: max|v - FD| WB, A, B = {err[0]:.1e}, {err[1]:.2e}, {err[2]:.2e} Ha")
    assert err[0] < 1e-7 and err[1] > 1e-5 and err[2] > 1e-5
    assert counts == [8, 10, 9]
print(f"FFT calls from n(r): WB {counts[0]}, A {counts[1]}, B {counts[2]}")

# Kohn-Sham model; inversion symmetry makes all Fourier components real
width, d0, Mb = 0.5, 1.4, 2
mb = np.array([(i, j, k) for i in range(-Mb, Mb + 1) for j in range(-Mb, Mb + 1) for k in range(-Mb, Mb + 1)])
kin = 0.5 * (2 * np.pi / L)**2 * (mb**2).sum(1)
cube = L * np.eye(3)

def coul(gr):
    return np.where(gr.G2 > 0, 4 * np.pi / np.where(gr.G2 > 0, gr.G2, 1.0), 0.0)

def v_ext(gr, d, deriv=False):
    Gx = gr.G[0]
    S = -Gx * np.sin(Gx * d / 2) if deriv else 2 * np.cos(Gx * d / 2)
    return inv(-coul(gr) * np.exp(-gr.G2 * width**2 / 2) * S) / gr.w

def orbital(gr, c):
    a = np.zeros((gr.N,) * 3, complex)
    a[tuple((mb % gr.N).T)] = c
    return inv(a) * gr.N**3 / np.sqrt(gr.vol)

def scf(gr, d, pot, v):
    ve, K = v_ext(gr, d), coul(gr)
    idx = tuple(np.moveaxis((mb[:, None, :] - mb[None, :, :]) % gr.N, 2, 0))
    X, R = [], []
    for it in range(300):
        H = (fwd(ve + v).real / gr.N**3)[idx] + np.diag(kin)
        c = eigh(H, subset_by_index=[0, 0])[1][:, 0]
        c = c * np.sign(c[len(c) // 2])
        n = 2 * orbital(gr, c)**2
        vh = inv(K * fwd(n))
        r = vh + pot(gr, n) - v
        if abs(r).max() < 1e-10:
            E = 2 * kin @ c**2 + gr.dot(ve + vh / 2, n) + e_xc(gr, n)
            return E, n, c, v
        X, R = (X + [v.ravel()])[-7:], (R + [r.ravel()])[-7:]
        step = 0.5 * r.ravel()
        if len(X) > 1:
            dX, dR = np.diff(X, axis=0).T, np.diff(R, axis=0).T
            step = step - (dX + 0.5 * dR) @ np.linalg.lstsq(dR, r.ravel(), rcond=None)[0]
        v = v + step.reshape(v.shape)
    raise AssertionError("SCF not converged")

print(f"model: L = {L} bohr, width = {width} bohr, d = {d0} bohr, plane waves = {len(mb)}")
for N in (9, 15):
    gr = Grid(cube, N)
    v0, res = -0.5 * v_ext(gr, d0), {}
    for name, pot in (('WB', v_wb), ('A', v_a)):
        E, n, c, v0 = scf(gr, d0, pot, v0)
        def run(t):
            o = scf(gr, d0 + t, pot, v0)
            return np.concatenate([[o[0]], o[1].ravel()])
        der = d5(run, 0.01)
        hf = gr.dot(n, v_ext(gr, d0, True))
        res[name] = (E, n, c, der[0] - hf, der[1:].reshape(n.shape))
        print(f"N={N} {name}: E = {E:.9f} Ha")
        print(f"N={N} {name}: dE/dd FD = {der[0]:.9f}, HF = {hf:.9f} Ha/bohr")
        print(f"N={N} {name}: FD - HF = {der[0]-hf:.3e} Ha/bohr = {(der[0]-hf)*HA_EV/BOHR_A:.3e} eV/A")
    dv = v_wb(gr, res['A'][1]) - v_a(gr, res['A'][1])
    pred = gr.dot(dv, res['A'][4])
    excess = res['A'][0] - res['WB'][0]
    pred_ex = 0.5 * gr.dot(dv, res['A'][1] - res['WB'][1])
    print(f"N={N}: <v_WB - v_A, dn/dd> = {pred:.3e} Ha/bohr")
    print(f"N={N}: E_A - E_WB = {excess:.3e} Ha = {excess*HA_EV*1e3:.3e} meV")
    print(f"N={N}: second-order estimate of excess = {pred_ex:.3e} Ha")
    assert abs(res['WB'][3]) < 1e-7
    assert abs(res['A'][3] - pred) < 2e-8 + 1e-3 * abs(pred)
    assert excess > 0 and abs(excess - pred_ex) < 0.05 * excess + 1e-12
    if N == 9:
        assert abs(res['A'][3]) > 100 * abs(res['WB'][3])
        c9 = res['WB'][2]

# Jacobian symmetry and closed-loop work; p and q are psi times a cosine from the basis and change the
# electron number (with their number-changing parts removed, the asymmetry of v_A is only about 3e-7 Ha)
gr = Grid(cube, 9)
psi = orbital(gr, c9)
n0 = 2 * psi**2
assert psi.min() > 0
print(f"N=9 WB density: min = {n0.min():.5f}, max = {n0.max():.5f} 1/bohr^3")
print(f"N=9 WB density: E_xc = {e_xc(gr, n0):.9f} Ha")
ang = 2 * np.pi * np.arange(9) / 9
p = 2 * psi * np.cos(2 * ang)[:, None, None] / np.sqrt(gr.vol)
q = 2 * psi * np.cos(ang)[:, None, None] * np.cos(2 * ang)[None, :, None] / np.sqrt(gr.vol)

def jacobian_pair(pot, nc):
    return (gr.dot(q, d5(lambda t: pot(gr, nc + t * p), 2e-3)),
            gr.dot(p, d5(lambda t: pot(gr, nc + t * q), 2e-3)))

def loop_work(pot, e, nt=16):
    return sum(gr.dot(pot(gr, n0 + e * (np.cos(t) * p + np.sin(t) * q)),
                      e * (np.cos(t) * q - np.sin(t) * p))
               for t in 2 * np.pi * np.arange(nt) / nt) * 2 * np.pi / nt

def disc_integral(pot, e, nt=12):
    # area element r dr dt = (1/2) du dt with u = r^2; Gauss-Legendre in u, trapezoid in t
    xs, ws = np.polynomial.legendre.leggauss(3)
    total = 0.0
    for xu, wu in zip(xs, ws):
        r = e * np.sqrt((xu + 1) / 2)
        for t in 2 * np.pi * np.arange(nt) / nt:
            qJp, pJq = jacobian_pair(pot, n0 + r * (np.cos(t) * p + np.sin(t) * q))
            total += (qJp - pJq) * (wu * e**2 / 4) * (2 * np.pi / nt)
    return total

eps, curl, work = 0.005, {}, {}
for name, pot in (('WB', v_wb), ('A', v_a)):
    qJp, pJq = jacobian_pair(pot, n0)
    curl[name] = qJp - pJq
    work[name] = loop_work(pot, eps)
    print(f"{name}: <q,Jp> = {qJp:.9f}, <p,Jq> = {pJq:.9f}, asym = {curl[name]:.3e} Ha")
    print(f"{name}: loop work at radius {eps} = {work[name]:.5e} Ha")
disc = disc_integral(v_a, eps)
print(f"A: asymmetry integrated over the disc = {disc:.5e} Ha")
assert abs(curl['WB']) < 1e-8 and abs(curl['A']) > 100 * abs(curl['WB'])
assert abs(work['WB']) < 1e-12 and abs(work['A']) > 100 * abs(work['WB'])
assert abs(work['A'] - disc) < 1e-3 * abs(work['A'])
dev = []
for e in (eps, eps / 2, eps / 4):
    lead = np.pi * e**2 * curl['A']
    dev.append(loop_work(v_a, e) / lead - 1)
    print(f"A: radius {e}: pi eps^2 asym = {lead:.4e} Ha, work/that - 1 = {dev[-1]:.5f}")
assert 3 < dev[0] / dev[1] < 5 and 3.5 < dev[1] / dev[2] < 4.5
assert abs(dev[2]) < 0.02

# grid refinement at fixed band-limited density
diffs, store = [], {}
for N in (9, 15, 27, 45):
    g2 = Grid(cube, N)
    n = 2 * orbital(g2, c9)**2
    store[N] = (v_wb(g2, n), v_a(g2, n))
    diffs.append(rms(store[N][0] - store[N][1]))
    print(f"fixed density, N={N}: E_xc = {e_xc(g2, n):.9f}, rms(v_WB - v_A) = {diffs[-1]:.3e} Ha")
assert all(a > b for a, b in zip(diffs, diffs[1:])) and diffs[-1] < 0.05 * diffs[0]
fine_wb, fine_a = (v[::5, ::5, ::5] for v in store[45])
eA, eW = rms(store[9][1] - fine_wb), rms(store[9][0] - fine_wb)
print(f"rms distance to v_WB(N=45) at N=9 points: v_A {eA:.3e}, v_WB {eW:.3e} Ha")
assert abs(store[9][1] - fine_a).max() < 1e-9 and eA < 0.05 * eW

# egg-box slope dE_N/ds (minus the force): rigid shift of the density by a quarter of the grid spacing
s0 = L / 9 / 4
shift = lambda s: inv(np.exp(-1j * gr.G[0] * s) * fwd(n0))
nsft = shift(s0)
fd = d5(lambda t: e_xc(gr, shift(s0 + t)), 2e-3)
gx = gr.grad(fwd(nsft))[0]
eggW, eggA = -gr.dot(v_wb(gr, nsft), gx), -gr.dot(v_a(gr, nsft), gx)
print(f"shift s = {s0:.6f} bohr: dE_N/ds FD = {fd:.6e} Ha/bohr")
print(f"-<v, D_x n>: WB = {eggW:.6e}, A = {eggA:.6e} Ha/bohr")
assert abs(fd) > 1e-9 and abs(fd - eggW) < 1e-10 + 1e-5 * abs(fd)
assert abs(fd - eggA) > 100 * abs(fd - eggW)
print("done: every assertion held")
```

It prints:

```
max |Im D|, N=8, L=6 bohr, Nyquist kept = 0.523599 1/bohr
random n, N=7: max|v - FD| WB, A, B = 1.1e-11, 6.18e-02, 5.97e-02 Ha
random n, N=8: max|v - FD| WB, A, B = 1.5e-11, 1.11e-01, 3.50e-02 Ha
FFT calls from n(r): WB 8, A 10, B 9
model: L = 6.0 bohr, width = 0.5 bohr, d = 1.4 bohr, plane waves = 125
N=9 WB: E = -0.679779510 Ha
N=9 WB: dE/dd FD = 0.141762354, HF = 0.141762354 Ha/bohr
N=9 WB: FD - HF = -4.434e-11 Ha/bohr = -2.280e-09 eV/A
N=9 A: E = -0.679779121 Ha
N=9 A: dE/dd FD = 0.141762228, HF = 0.141738828 Ha/bohr
N=9 A: FD - HF = 2.340e-05 Ha/bohr = 1.203e-03 eV/A
N=9: <v_WB - v_A, dn/dd> = 2.340e-05 Ha/bohr
N=9: E_A - E_WB = 3.888e-07 Ha = 1.058e-02 meV
N=9: second-order estimate of excess = 3.887e-07 Ha
N=15 WB: E = -0.679778032 Ha
N=15 WB: dE/dd FD = 0.141753840, HF = 0.141753840 Ha/bohr
N=15 WB: FD - HF = -4.420e-11 Ha/bohr = -2.273e-09 eV/A
N=15 A: E = -0.679778032 Ha
N=15 A: dE/dd FD = 0.141753839, HF = 0.141752819 Ha/bohr
N=15 A: FD - HF = 1.020e-06 Ha/bohr = 5.245e-05 eV/A
N=15: <v_WB - v_A, dn/dd> = 1.020e-06 Ha/bohr
N=15: E_A - E_WB = 1.931e-10 Ha = 5.254e-06 meV
N=15: second-order estimate of excess = 1.931e-10 Ha
N=9 WB density: min = 0.00137, max = 0.11035 1/bohr^3
N=9 WB density: E_xc = -0.492784272 Ha
WB: <q,Jp> = 0.000212545, <p,Jq> = 0.000212545, asym = 4.202e-11 Ha
WB: loop work at radius 0.005 = 1.80950e-19 Ha
A: <q,Jp> = 0.000796253, <p,Jq> = 0.000818537, asym = -2.228e-05 Ha
A: loop work at radius 0.005 = -1.93474e-09 Ha
A: asymmetry integrated over the disc = -1.93480e-09 Ha
A: radius 0.005: pi eps^2 asym = -1.7501e-09 Ha, work/that - 1 = 0.10547
A: radius 0.0025: pi eps^2 asym = -4.3754e-10 Ha, work/that - 1 = 0.02639
A: radius 0.00125: pi eps^2 asym = -1.0938e-10 Ha, work/that - 1 = 0.00657
fixed density, N=9: E_xc = -0.492784272, rms(v_WB - v_A) = 2.051e-03 Ha
fixed density, N=15: E_xc = -0.492782774, rms(v_WB - v_A) = 7.303e-04 Ha
fixed density, N=27: E_xc = -0.492782704, rms(v_WB - v_A) = 1.463e-05 Ha
fixed density, N=45: E_xc = -0.492782704, rms(v_WB - v_A) = 9.345e-08 Ha
rms distance to v_WB(N=45) at N=9 points: v_A 9.566e-08, v_WB 2.051e-03 Ha
shift s = 0.166667 bohr: dE_N/ds FD = -8.372091e-06 Ha/bohr
-<v, D_x n>: WB = -8.372091e-06, A = 4.534181e-05 Ha/bohr
done: every assertion held
```
